# Absorption identity as a check on thick-mask solutions

## Conventions

- Time factor $e^{-i\omega t}$, so absorption means $\operatorname{Im}\varepsilon>0$. Vacuum wavenumber $k=2\pi/\lambda$, permeability that of vacuum.
- TE light: $E$ points along the grating lines and obeys $\nabla^2E+k^2\varepsilon(x,z)E=0$, with $\varepsilon$ of period $P$ in $x$.
- In the vacuum above the mask, light of unit amplitude comes down in order 0:
$$E=e^{ik_{x0}x-ik_{z0}z}+\sum_m R_m\,e^{ik_{xm}x+ik_{zm}z},\qquad k_{xm}=k_{x0}+\frac{2\pi m}{P}.$$
- $k_{zm}=\sqrt{k^2-k_{xm}^2}$ is positive for propagating orders and $i\kappa_m$ with $\kappa_m>0$ for evanescent ones.

## General statement

If no power passes the lower boundary of the cell,
$$1-\sum_{m\ \text{prop.}}\frac{k_{zm}}{k_{z0}}|R_m|^2=\frac{k^2}{k_{z0}P}\int_{\text{cell}}\operatorname{Im}\varepsilon\,|E|^2\,dx\,dz .$$

**Derivation.**

1. The wave equation gives $\operatorname{Im}\nabla\!\cdot(E^*\nabla E)=-k^2\operatorname{Im}\varepsilon\,|E|^2$.
2. Integrate over one cell. The side walls cancel, because $E^*\partial_xE$ has period $P$.
3. Define $S(z)=\frac1P\int_0^P\operatorname{Im}(E^*\partial_zE)\,dx$. Then
$$S_{\text{top}}-S_{\text{bottom}}=-\frac{k^2}{P}\int_{\text{cell}}\operatorname{Im}\varepsilon\,|E|^2\,dx\,dz .$$
4. At the top, different orders are orthogonal over $P$. Order 0 gives $k_{z0}(|R_0|^2-1)$, since its interference terms add up to a real part of $E^*\partial_zE$. Each other propagating order gives $k_{zm}|R_m|^2$. An evanescent order gives zero, since its $E^*\partial_zE$ is real.
5. Set $S_{\text{bottom}}=0$ and divide by $-k_{z0}$. $\square$

The integral covers everything above the lower boundary. If an absorbing mirror lies in the cell, its loss belongs in the integral.

## Smallest grating model

Take a phase-shift grating of metal lines with pitch 128 nm, wavelength 13.5 nm, incidence angle 6° and line fraction $f=$ 0.5. The lines are compressed into a sheet at $z=0$:
$$\varepsilon=1+\frac{\sigma}{k}\,g(x)\,\delta(z),\qquad \sigma=-u+iv,$$
with $g=1$ on the lines and 0 between them. The strengths $u=$ 1 and $v=$ 0.15 are assumed model parameters, not data for ruthenium.

Just below the sheet lies a lossless wall with $\partial_zE=0$, so $S_{\text{bottom}}=0$. Integrating the wave equation across the sheet gives the condition at $z=0^+$:
$$\partial_zE+k\sigma g(x)E=0 .$$

Keep orders 0 and 1, and require this condition in its projections on these two orders (Galerkin projection). Write $c_m=k_{zm}/k$, and let $a_0=1+R_0$, $a_1=R_1$ be the field amplitudes at the sheet. For a line centred at $x=0$, the Fourier coefficient that couples the orders is $\gamma=\sin(\pi f)/\pi$. Then
$$\begin{pmatrix}\sigma f+ic_0&\sigma\gamma\\ \sigma\gamma&\sigma f+ic_1\end{pmatrix}\begin{pmatrix}a_0\\a_1\end{pmatrix}=\begin{pmatrix}2ic_0\\0\end{pmatrix}.$$

With $D=(\sigma f+ic_0)(\sigma f+ic_1)-\sigma^2\gamma^2$ the solution is
$$R_0=\frac{2ic_0(\sigma f+ic_1)}{D}-1,\qquad R_1=-\frac{2ic_0\sigma\gamma}{D}.$$

## Both sides in closed form

**Absorption side.** The delta function removes the $z$ integral:
$$A=\frac{v}{c_0P}\int_0^P g\,|E|^2dx=\frac{v}{c_0}\left[f\left(|a_0|^2+|a_1|^2\right)+2\gamma\operatorname{Re}(a_0^*a_1)\right].$$
Inserting the amplitudes,
$$A=\frac{4c_0v}{|D|^2}\left[(f^2-\gamma^2)\left(f|\sigma|^2+2c_1v\right)+fc_1^2\right].$$

**Reflection side.** Inserting the same amplitudes in $1-|R_0|^2-(c_1/c_0)|R_1|^2$ gives the same expression. The two sides agree for all $u$, $v$, $f$, $\gamma$ and positive $c_0$, $c_1$ with $D\neq0$.

**Two limits.**

- $v=0$: $A=0$, and the weighted efficiencies add up to 1.
- $f=1$, $\gamma=0$: the sheet is uniform and order 0 alone solves the full wave equation. Then $R_0=(c_0+i\sigma)/(c_0-i\sigma)$ and $A=4c_0v/|c_0-i\sigma|^2$. For the assumed strengths the phase of $R_0$ is −91.0°, against 0° for the bare wall.

## Why two orders suffice for the identity

Multiply the projected condition for order $m$ by $a_m^*$ and sum over the retained orders. The result is
$$\frac1P\int_0^P E^*\left(\partial_zE+k\sigma gE\right)dx=0 .$$
Its imaginary part is
$$\sum_{m\ \text{prop.}}k_{zm}|R_m|^2-k_{z0}=-\frac{kv}{P}\int_0^P g|E|^2dx ,$$
which is the general statement for the sheet. The step uses the condition tested with $E$ itself, and $E$ lies in the retained set. The identity therefore holds for every retained set that contains order 0, whether or not the set is large enough to describe the field.

## Numbers

Here $c_0=$ 0.99452 and $c_1=$ 0.97770. The second column solves the same sheet with orders $-20$ to $20$; of these, $-10$ to $8$ propagate and the rest are evanescent.

| Quantity | Orders 0, 1 | Orders −20 to 20 |
|---|---|---|
| Order 0 efficiency | 0.6227 | 0.4414 |
| Order 1 efficiency, weighted | 0.2002 | 0.1804 |
| All other orders, weighted | none | 0.2502 |
| 1 − sum of efficiencies | 0.1772 | 0.1280 |
| Absorption integral | 0.1772 | 0.1280 |

**Reading the table.**

- The last two rows agree in each column. In the larger set, evanescent orders enter the absorption integral through $|E|^2$ but not the sum of efficiencies.
- The columns differ: the two-order model gives a higher order 0 efficiency and a higher absorption than the larger set. A closed balance is thus no proof of convergence in the number of orders.
- Omitting the weight $c_1/c_0$ in the two-order model lowers the reflection side by 0.00344, and the balance no longer closes.

## Use as a check

1. Compute the efficiencies from the amplitudes $R_m$ with the weights $k_{zm}/k_{z0}$.
2. Compute the absorption integral separately from the field inside the mask.
3. For a Galerkin solution with zero flux at the lower boundary, a mismatch beyond rounding and quadrature error signals a fault in the solution, the weights or the integral.
4. Test convergence separately, by enlarging the set of orders and comparing the individual $R_m$.